\section*{Choosing the Density Update in Gummel Iteration for Gated Monolayers}

\section{The choice to be made}

A self-consistent calculation of a gated monolayer needs a rule for passing the electron density to the Poisson solver. One may insert the last density as a fixed charge and damp the resulting potential, or insert a predictor, a density that responds to the potential while Poisson's equation is being solved. When the channel's density of states is large, the fixed-charge rule needs strong damping in the on-state, and the same damping makes the off-state slow. For a 10 nm HfO$_2$ dual-gate MoS$_2$ channel, the fixed-charge rule without damping fails above a density of about $5\times10^{11}$ cm$^{-2}$, far below the on-state density.

The analysis below finds this border, derives a Fermi--Dirac predictor, and gives the convergence rate of the loop that remains under drain bias, a Gummel-type loop whose continuity step freezes the density.

\section{Model and sign conventions}

Charge is counted in units of $e$, so permittivities $\varepsilon$ are divided by $e$ and capacitances are electrons per volt and area. The conduction-band edge is $-e\phi(x)$, and the source Fermi level is zero. The electron quasi-Fermi potential $V(x)$ runs from $0$ at the source to $V_D$ at the drain. With $V_T=k_BT/e$ and $\eta=(\phi-V)/V_T$, a parabolic band of mass $m$ and spin--valley degeneracy $g$ has constant density of states $D=gme/(2\pi\hbar^2)$ per volt. Therefore
\begin{align}
n&=D\int_0^\infty\frac{du}{1+e^{u/V_T-\eta}}
=D\left[-V_T\ln\left(1+e^{\eta-u/V_T}\right)\right]_0^\infty\nonumber\\
&=N\ln(1+e^\eta),\qquad N=DV_T,\\
C_q&=\frac{\partial n}{\partial\phi}=D\sigma,\qquad
\sigma=\frac1{1+e^{-\eta}}.
\end{align}
The quantum capacitance $C_q$ is positive and less than $D$.

Two tied gates lie at distance $t$ above and below the sheet. For a sheet potential varying as $\cos kx$, the oxide amplitude obeys $\psi''=k^2\psi$ with $\psi(t)=0$. Thus $\psi=\psi(0)\sinh[k(t-y)]/\sinh(kt)$, and the displacement leaving the sheet on one side is
\begin{equation}
-\varepsilon\psi'(0)=\varepsilon k\coth(kt)\,\psi(0)
\simeq\left(\frac{\varepsilon}{t}+\frac{\varepsilon t k^2}{3}\right)\psi(0),
\qquad kt\ll1.
\end{equation}
Adding both sides and the in-plane polarization of a sheet of thickness $t_s$, and replacing $k^2$ by $-d^2/dx^2$, turns Gauss's law with sheet charge $-n$ into
\begin{equation}
-A\phi''+C(\phi-V_G)+n=0,\quad
C=\frac{2\varepsilon}{t},\quad
A=\varepsilon_st_s+\frac{2\varepsilon t}{3}.
\label{poisson}
\end{equation}
Here $V_G$ is the overdrive, the potential that an empty uniform sheet would take; work functions and fixed charge are absorbed in it. Traps are omitted. The ends are held at local charge balance, $C(\phi-V_G)+n=0$.

\section{Why the fixed-charge rule oscillates}

Take first a uniform sheet with $V=0$. Computing $n$ from the old potential and then solving Poisson's equation gives
\begin{equation}
\phi_{k+1}=f(\phi_k)=V_G-\frac{n(\phi_k)}{C},\qquad
f'=-\frac{C_q}{C}.
\end{equation}
If the potential is slightly too high, too many electrons are assigned to the sheet, and the next potential is too low. The error changes sign at each step and grows when $C_q>C$.

The nonlinear behaviour can be settled completely. Since $f$ decreases and $n>0$, the iterates enter the interval $[f(V_G),V_G]$ after two steps. The map $g=f\circ f$ increases, so the even iterates form a monotone sequence, as do the odd ones. Both are bounded and converge. Every orbit therefore approaches either the unique fixed point $p$ or a two-cycle.

To decide which, use $\sigma'=\sigma(1-\sigma)/V_T$. Then $f''/f'=(1-\sigma)/V_T$ and $f'''/f'=(1-\sigma)(1-2\sigma)/V_T^2$, so the Schwarzian derivative is
\begin{equation}
Sf=\frac{f'''}{f'}-\frac32\left(\frac{f''}{f'}\right)^2
=-\frac{1-\sigma^2}{2V_T^2}<0.
\end{equation}
The composition rule $Sg=(Sf)(f(\phi))\,f'(\phi)^2+Sf(\phi)$ makes $Sg$ negative too. Put $w=(g')^{-1/2}$. Differentiating twice gives $w''=-\tfrac12wSg>0$, so $w$ is strictly convex.

Suppose a two-cycle $a<b$ exists. Then $p$ lies between its points, and $g$ fixes $a$, $p$ and $b$, so the mean of $g'$ is one on both $[a,p]$ and $[p,b]$. If $w(p)\ge1$, convexity would make $w>1$ throughout at least one side of $p$. There $g'$ would be below one, contradicting its mean. Hence $w(p)<1$, which means $g'(p)=(C_q/C)^2>1$.

Thus $C_q\le C$ at the solution gives convergence from every start. If $C_q>C$, the fixed point repels. Because $f$ is one-to-one, no other start can land on it, and every other start ends in a two-cycle. For $D>C$, setting $D\sigma=C$ and using $n=-N\ln(1-\sigma)$ gives the border
\begin{equation}
n_*=-N\ln\left(1-\frac CD\right).
\end{equation}
For $D\le C$ there is no unstable range in this model.

\subsection{What damping can and cannot do}

With damping, $\phi_{k+1}=\phi_k+\omega[f(\phi_k)-\phi_k]$, the error multiplier is $1-\omega(1+C_q/C)$. Local stability requires
\begin{equation}
0<\omega<\frac{2}{1+C_q/C}.
\end{equation}
The choice $\omega_s=1/(1+D/C)$ works from any start: since $C_q<D$, the damped map has slope between zero and $1-\omega_s$. In subthreshold, however, $C_q\ll C$ and the multiplier is close to $1-\omega_s$, so the protection needed in the on-state makes the off-state slow.

\subsection{The nonuniform channel}

On a grid of spacing $h$, equation (\ref{poisson}) becomes $K\phi+n(\phi,V)=b$, where
\begin{equation}
(K\phi)_i=-\frac{A}{h^2}(\phi_{i+1}-2\phi_i+\phi_{i-1})+C\phi_i
\end{equation}
and $b$ contains $CV_G$ and the end potentials. Write $K=\Delta(I-B)$ with $\Delta$ its diagonal. The entries of $B$ are nonnegative and its row sums are below one, so $K^{-1}=(I+B+B^2+\cdots)\Delta^{-1}$ has no negative entry. The same holds for $K+\mathrm{diag}(C_q)$.

The map $\phi\mapsto K^{-1}[b-n(\phi,V)]$ therefore reverses order: a higher potential everywhere gives a next potential that is nowhere higher. Started from the empty-sheet potential $K^{-1}b$, its even iterates descend, its odd iterates ascend, and the two sequences bracket the solution. Small errors are multiplied by $-K^{-1}\mathrm{diag}(C_q)$. The largest eigenvalue of $K^{-1}\mathrm{diag}(C_q)$ is the local growth factor, and it cannot exceed the largest $C_q/C$, since the lateral term only adds stiffness to $K$.

\section{The predictor}

Let $n_k$ be the density belonging to $\phi_k$ and to the current quasi-Fermi potential. Inverting the density law and holding that quasi-Fermi potential fixed gives
\begin{equation}
\eta_k=\ln(e^{n_k/N}-1),\quad
n_{\rm pred}(\phi)=N\ln\left[1+\exp\left(\eta_k+
\frac{\phi-\phi_k}{V_T}\right)\right].
\label{predictor}
\end{equation}
This is $n(\phi,V)$ with $V=\phi_k-V_T\eta_k$. A code that stores $V$ can use that form directly. At large $n_k/N$, the equivalent expression $\eta_k=n_k/N+\ln(1-e^{-n_k/N})$ avoids overflow.

The value of a predictor can be judged from its slope $P$. Let the true uniform density response be $\chi$ and the error be $e_k$. Linearizing Poisson's equation about the solution gives
\begin{align}
0&=Ce_{k+1}+\chi e_k+P(e_{k+1}-e_k),\nonumber\\
e_{k+1}&=\frac{P-\chi}{C+P}\,e_k.
\label{slope}
\end{align}
A fixed charge has $P=0$ and recovers the factor $-\chi/C$. At equilibrium the Fermi--Dirac predictor has $P=\chi=C_q$, and since (\ref{predictor}) is then the full density law, one nonlinear solve suffices. A Boltzmann predictor, $n_k\exp[(\phi-\phi_k)/V_T]$, has $P=n/V_T$. Because $\ln(1+u)\ge u/(1+u)$, this slope is no smaller than $C_q$: the iteration is locally stable but slower in a degenerate sheet.

Equation (\ref{slope}) also guides codes whose density comes from a Schr\"odinger solver. For positive $\chi$, the uniform error shrinks when $\chi<C+2P$. A predictor that is too stiff costs iterations; one that is much too soft brings the oscillation back.

\subsection{Solving the nonlinear Poisson equation}

Define $R(\phi)=K\phi+n(\phi,V)-b$ and $J=K+\mathrm{diag}(C_q)$. A solution $\phi_*$ exists and is unique because $R$ is the gradient of a strictly convex function that grows in every direction. Newton's step is $\phi^{j+1}=\phi^j-J(\phi^j)^{-1}R(\phi^j)$. Convexity of $n$ gives, component by component,
\begin{equation}
R(\phi^{j+1})\ge R(\phi^j)+J(\phi^j)(\phi^{j+1}-\phi^j)=0.
\end{equation}
Applying the same inequality between $\phi^{j+1}$ and $\phi_*$ gives
$J(\phi^{j+1})(\phi^{j+1}-\phi_*)\ge R(\phi^{j+1})\ge0$.
As $J^{-1}$ has no negative entry, $\phi^{j+1}\ge\phi_*$, and the next Newton step points downward. After its first step Newton's method thus descends to the solution from any start, without damping. The proof uses the convex density law and this form of $K$; it does not cover every trap model or discretization.

\section{The outer loop under drain bias}

For constant mobility $\mu$, steady current means $(nV')'=0$. With $n$ frozen, two integrations give
\begin{equation}
V(x)=V_D\frac{\int_0^xdx'/n}{\int_0^Ldx'/n}.
\label{continuity}
\end{equation}
For a channel in the on-state and below saturation, the algorithm is:
\begin{enumerate}
\item Start with $V$ linear from source to drain.
\item Hold $V$ fixed and solve $K\phi+n(\phi,V)=b$ by Newton's method.
\item Evaluate $n$ and update $V$ by (\ref{continuity}), using the mean density of neighbouring nodes on each grid edge.
\item Repeat steps 2 and 3 until the change in $V$ is below tolerance.
\end{enumerate}

The predictor cures the electrostatic instability, but $V$ still lags behind $n$. To find the cost, neglect $A\phi''$. Differentiating local balance with respect to $V$ gives $d\phi/dV=C_q/(C+C_q)$, hence
\begin{equation}
\frac{dn}{dV}=-C_s,\qquad C_s=\frac{CC_q}{C+C_q}.
\end{equation}
Let $j=nV'$ at convergence, and let $e_k$ now be the error in $V$. The frozen density has error $-C_se_k$, so linearizing $n_kV'_{k+1}=j_{k+1}$ yields
\begin{equation}
ne'_{k+1}=\delta j+C_sV'e_k.
\end{equation}
Use $z=\ln(n_s/n)$ as coordinate, with $n_s$ and $n_d$ the source and drain densities. Then $dz=C_sV'dx/n$. Dividing by $C_sV'$, with $V'=j/n$ and $n=n_se^{-z}$, and treating $C_s$ as constant, gives for a mode $e_{k+1}=\rho e_k$
\begin{equation}
\rho\frac{de}{dz}=e+ce^{-z},\qquad e(0)=e(Z)=0,\quad
Z=\ln\frac{n_s}{n_d}.
\end{equation}
The constant $c$ represents the change in current. For $\rho\ne0,-1$, the solution vanishing at $z=0$ is proportional to $e^{z/\rho}-e^{-z}$. The drain condition requires $Z/\rho=-Z+2\pi im$ with $m$ a nonzero integer. For $\rho=-1$ the solution is $-cze^{-z}$, which vanishes at $Z$ only if $c=0$; $\rho=0$ also leaves no nonzero mode. The slowest modes, $m=\pm1$, give
\begin{equation}
|\rho|=\frac{Z}{\sqrt{Z^2+4\pi^2}}.
\label{rate}
\end{equation}
At small drain bias this tends to $Z/2\pi$. It is a local rate and does not prove convergence from every initial $V$. It stays below one for every finite $Z$, but only because $C_s$ was treated as constant.

In the off-state the sheet is nondegenerate and $C_s\simeq C_q\simeq n/V_T$. Then $C_sV'=j/V_T$ is constant, and the term $ce^{-z}$ is replaced by a constant. The modes become $e^{z/\rho}-1$, which vanish at the drain when $Z/\rho=2\pi im$. The slowest rate is now $|\rho|=Z/2\pi$ with $Z=V_D/V_T$, so the loop diverges once $V_D>2\pi V_T$, about 0.16 V at room temperature. A drain biased well past saturation can also keep the loop from converging, though the error modes there need not be imaginary.

One remedy is to move $V$ by only a fraction $\omega$ of its update. The multiplier becomes $1-\omega+\omega\rho$, and for the imaginary $\rho$ of the off-state its modulus is below one when $\omega<2/(1+|\rho|^2)$. For a negative real $\rho$ the condition is $\omega<2/(1+|\rho|)$. Both are local conditions. The imaginary $\rho$ belongs to the continuous equation, and a grid too coarse to resolve the fall in density at the drain changes it. In practice, lower $\omega$ until the updates die out.

These rates belong to the step (\ref{continuity}), which freezes $n$. The usual Gummel step instead freezes $\phi$ and solves $(n(\phi,V)V')'=0$ for $V$. What lags is then $\phi$, whose response $d\phi/dV=C_q/(C+C_q)$ is small in the off-state and close to one in the on-state, so the behaviour is reversed. For the channel of the next section the local rate with $\phi$ frozen is about 0.002 at $V_G=-0.2$ V, $V_D=0.3$ V, where the frozen-$n$ loop diverges. At $V_G=1$ V, $V_D=0.5$ V it is about 0.8, against 0.11 with $n$ frozen. Equation (\ref{rate}) does not apply to the frozen-$\phi$ step.

\section{A dual-gated MoS$_2$ channel}

The example has a 500 nm channel, 10 nm of oxide with relative permittivity 16 on each side, and a 0.65 nm sheet with permittivity 15. It uses $m=0.5m_0$, $g=4$, $\mu=50$ cm$^2$/Vs, $T=300$ K, $V_G=1$ V and $V_D=0.5$ V. The grid spacing is 1 nm.

The capacitances are $C=2.83\ \mu$F/cm$^2$ and $D=66.9\ \mu$F/cm$^2$, with ratio 23.6. With $N=10.8\times10^{12}$ cm$^{-2}$, the border density is
\begin{equation}
n_*=-10.8\times10^{12}\ln(1-1/23.62)
=0.467\times10^{12}\ \text{cm}^{-2},
\end{equation}
reached at $V_G=-54$ mV. At 1 V the uniform equilibrium sheet has $\phi=34.9$ mV and $C_q/C=18.8$. The fixed-charge rule ends in a cycle between 1.00 V and $-22.6$ V: an empty sheet is followed by a grossly overfilled one. The damping limit is $2/19.76=0.101$.

With the globally safe $\omega_s=0.041$, starting from $\phi=0$, the uniform potential comes within $10^{-10}$ V of the solution in 13 steps at $V_G=1$ V, but needs 504 at $-0.2$ V. Newton's method needs 4 and 6. The Boltzmann predictor at 1 V leaves 0.485 of a small error per pass.

In the biased channel, the largest eigenvalue of $K^{-1}\mathrm{diag}(C_q)$ is 18.1. With the converged $V$ held fixed, raising the potential everywhere by 1 $\mu$V and applying the fixed-charge rule gives successive mid-channel errors of
\[
0.001,\ -0.017,\ 0.285,\ -4.82,\ 79.1,\ -1674\ \text{mV}.
\]
The early factor of about $-17$ is the local $-C_q/C$: here $\phi-V=23.7$ mV, so $\sigma=0.715$ and $23.6\times0.715=16.9$. The last factor is larger because the density curve steepens towards slope $D$ at higher potential.

The Gummel loop brings the update of $V$ below $10^{-10}$ V in 10 passes. Its first updates are 42, 2.1, 0.38, 0.028 and 0.0041 mV. Their ratios are uneven, as a complex pair of error modes allows.

The end densities are 17.07 and $8.74\times10^{12}$ cm$^{-2}$, so $Z=0.669$ and (\ref{rate}) predicts 0.106. For comparison, each interior value of $V$ was displaced by $\pm10\ \mu$V and sent through a complete pass. The resulting central-difference Jacobian has a largest eigenvalue modulus of 0.107. At $V_D=0.8$ V, other settings unchanged, $Z=1.47$ and the values are 0.228 predicted and 0.236 computed, a difference of 3\% relative to the prediction. Closer to saturation $C_s$ varies along the channel and the formula falls further short: 0.30 against 0.32 at $V_D=0.9$ V, and 0.41 against 0.50 at 1.0 V.

The current can be obtained without the loop. Local balance gives $V=V_G-n/C-V_T\eta$, so
\begin{equation}
\int_0^{V_D}n\,dV=\frac{n_s^2-n_d^2}{2C}
+NV_T\int_{\eta_d}^{\eta_s}\ln(1+e^\eta)\,d\eta.
\end{equation}
The two terms are $6.08$ and $0.37$, in units of $10^{12}$ V/cm$^2$. Multiplying their sum by $e\mu/L$ gives 103 $\mu$A/$\mu$m, the same as the iterated device at this precision.

\section{Beside a real transistor}

The parameters are rough typical values for MoS$_2$ with HfO$_2$; the model takes the contacts as ideal. Two contacts of roughly 500 $\Omega\,\mu$m each add 1000 to the channel's 4840 $\Omega\,\mu$m. A linear series estimate lowers the current by about 17\%. The peak drift velocity $\mu V'$ is $7\times10^5$ cm/s, a quarter of a rough saturation velocity of $3\times10^6$ cm/s, so constant mobility also overestimates the current. Traps at a rough $3\times10^{12}$ eV$^{-1}$cm$^{-2}$ add $0.17C$ to the sheet's response. Dissipation through 10 nm of oxide (1 W/mK) and one interface (15 MW/m$^2$K) gives about 8 K of heating if the heat leaves on one side only and half that if both sides conduct equally, not counting the thermal resistance of the gate metal and substrate. The source-end oxide field is 0.97 MV/cm, below a rough breakdown field of several MV/cm.

The lateral term $A\phi''$ reaches only about 0.02\% of $n$ here. In a channel of only a few oxide thicknesses the expansion in $kt$ is unsafe, and the oxide should be solved in two dimensions.

\section{Which setting to use}

Compare $C_q$ with $C$ at the highest density in the sweep. If $C_q$ stays below $C$, the fixed-charge rule is locally stable in this model as long as $V$ is held fixed; under drain bias the update of $V$ can still make the whole loop diverge. If the sweep crosses the border, use the Fermi--Dirac predictor with Newton's method, since one damping factor cannot serve both ends well. A Boltzmann predictor is adequate for $n\ll N$, where the two density laws agree.

Under drain bias, estimate $Z$ and use (\ref{rate}) to judge the number of outer passes for an on-state channel below saturation. The estimate is too low near saturation. In the off-state or past saturation the frozen-$n$ loop can diverge; either damp the update of $V$ or solve continuity with $\phi$ frozen, which is fast in the off-state. If the error still changes sign and grows by roughly $C_q/C$ per pass, check that Poisson's equation is holding $V$ fixed rather than $n$. If the loop slows or diverges as the drain empties, the lag between density and quasi-Fermi potential is the likelier cause. Starting from a converged solution at a nearby bias reduces the initial error, but it leaves the final rate per pass unchanged and cannot rescue a loop whose rate exceeds one.
